# Cauchy Moments from Alternating Static Response Equations

## One occupied–virtual pair

Take a closed-shell molecule in which an electric field mixes one occupied orbital with one virtual orbital. If the ground state is stable against this mixing, its linear response contains two positive numbers, $m$ and $k$, and a transition dipole $d$. In atomic units, at frequency $\omega$,

$$
mu-\omega v=d,\qquad kv-\omega u=0,\qquad \alpha(\omega)=4du .
$$

The amplitude $u$ describes the change in density and $v$ the accompanying current. These equations are derived below. The second gives $v=\omega u/k$, so

$$
\alpha(\omega)=\frac{4d^2}{m-\omega^2/k}=\frac{4d^2k}{mk-\omega^2}
=\frac{4d^2}{m}+\frac{4d^2}{m^2k}\omega^2+\frac{4d^2}{m^3k^2}\omega^4+\cdots .
$$

The pole lies at $\omega_1=\sqrt{mk}$. The coefficients also follow from static divisions alone:

$$
w_0=\frac dm,\qquad w_1=\frac{w_0}{k}=\frac d{mk},\qquad w_2=\frac{w_1}{m}=\frac d{m^2k}.
$$

The coefficient of $\omega^2$ is $4dw_2$, which needs three divisions. It is also $4w_0w_1$, which needs two. The coefficient of $\omega^4$ is $4w_1w_2$, which needs three divisions instead of the five in $4dw_4$.

The two numbers play different roles. If $m\to0$, the static polarizability diverges. If $k\to0$, it stays finite but the next coefficient diverges.

## The response matrices

Consider a restricted Hartree–Fock ground state with real orbitals: $i,j$ occupied, $a,b$ virtual. Let each occupied orbital acquire small complex admixtures $c_{ia}(t)$ of virtual orbitals, the same for both spins. Write $\Delta_{ia}=\varepsilon_a-\varepsilon_i$ and

$$
(pq|rs)=\iint \frac{\phi_p(\mathbf r)\phi_q(\mathbf r)\phi_r(\mathbf r')\phi_s(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'.
$$

The second-order energy has three parts. Orbital promotion costs $2c^\dagger\Delta c$. The first-order density per spin is $\sum_{ia}(c_{ia}+c_{ia}^*)\phi_i\phi_a$, and its Coulomb energy is $2(c+c^*)^TJ(c+c^*)$, with $J_{ia,jb}=(ia|jb)$. Exchange subtracts $2c^\dagger Gc+(c^THc+\text{c.c.})$, with $G_{ia,jb}=(ij|ab)$ and $H_{ia,jb}=(ib|ja)$. Collecting terms,

$$
E_2=2c^\dagger Ac+(c^TBc+\text{c.c.}),\qquad A=\Delta+2J-G,\qquad B=2J-H .
$$

A field $F(t)$ along one axis adds $+F(t)y$ for each electron, because its charge is $-1$. To first order this is $2F\,d\cdot(c+c^*)$, with $d_{ia}=\langle i|y|a\rangle$. The time-dependent variational principle gives $2i\dot c=\partial E/\partial c^*$, where the 2 counts the spins. Hence

$$
i\dot c=Ac+Bc^*+dF(t).
$$

Put $F(t)=F\cos\omega t$ and $c=-\tfrac12F(Xe^{-i\omega t}+Ye^{i\omega t})$ with real $X,Y$. Matching the two exponentials gives

$$
AX+BY-\omega X=d,\qquad BX+AY+\omega Y=d .
$$

The induced dipole is $-2d\cdot(c+c^*)=2d\cdot(X+Y)F\cos\omega t$, so $\alpha=2d\cdot(X+Y)$. Define

$$
u=\tfrac12(X+Y),\quad v=\tfrac12(X-Y),\quad M=A+B,\quad K=A-B .
$$

Half the sum and half the difference of the response equations are

$$
Mu-\omega v=d,\qquad Kv-\omega u=0,\qquad \alpha(\omega)=4d\cdot u. \tag{1}
$$

We assume that $M$ and $K$ are positive definite. The reference is then stable against real and imaginary singlet orbital changes.

## Moments and the recursion

Eliminating $v$ gives $(M-\omega^2K^{-1})u=d$. Set $u=K^{1/2}p$ and multiply from the left by $K^{1/2}$:

$$
(K^{1/2}MK^{1/2}-\omega^2)p=K^{1/2}d .
$$

The symmetric matrix $K^{1/2}MK^{1/2}$ has positive eigenvalues $\omega_m^2$ and orthonormal eigenvectors $z_m$. Therefore

$$
\alpha(\omega)=\sum_m\frac{f_m}{\omega_m^2-\omega^2},\qquad f_m=4(z_m\cdot K^{1/2}d)^2\ge0 .
$$

Let $\omega_1$ be the lowest excitation with $f_m>0$. For $|\omega|<\omega_1$, geometric expansion gives the Cauchy series

$$
\alpha(\omega)=\sum_{k=0}^{\infty}S(-2k-2)\,\omega^{2k},\qquad
S(-2k-2)=\sum_m\frac{f_m}{\omega_m^{2k+2}} .
$$

To obtain the moments without the spectrum, expand the vectors in (1):

$$
u=w_0+\omega^2w_2+\omega^4w_4+\cdots,\qquad
v=\omega w_1+\omega^3w_3+\cdots .
$$

Equating powers of $\omega$ gives $Mw_0=d$, $Kw_1=w_0$, $Mw_2=w_1$, and so on. With $w_{-1}=d$ this is

$$
L_jw_j=w_{j-1},\qquad L_j=\begin{cases}M,&j\text{ even}\\K,&j\text{ odd.}\end{cases} \tag{2}
$$

Every equation is static: $\omega$ has disappeared from the matrices. From $\alpha=4d\cdot u$,

$$
S(-2k-2)=4d\cdot w_{2k}. \tag{3}
$$

Now let $i+j$ be odd. Then $i$ and $j+1$ have equal parity, so $L_{j+1}=L_i$. Symmetry of $L_i$ gives

$$
w_i\cdot w_j=w_i\cdot L_iw_{j+1}=(L_iw_i)\cdot w_{j+1}=w_{i-1}\cdot w_{j+1}.
$$

Repeating the shift until the left vector is $w_{-1}=d$ yields $w_i\cdot w_j=d\cdot w_{i+j+1}$. Choosing $i=k$ and $j=k-1$,

$$
S(-2)=4d\cdot w_0,\qquad S(-2k-2)=4w_k\cdot w_{k-1}\quad(k\ge1). \tag{4}
$$

Thus $S(-4)=4w_0\cdot w_1$ and $S(-6)=4w_1\cdot w_2$. The $n+1$ vectors $w_0,\ldots,w_n$ give all moments through $S(-2n-2)$. Formula (3) needs $2n+1$ vectors for the last of them.

Two limits simplify the work. Without coupling, $M=K=\Delta$ and $S(-2k-2)=4\sum_{ia}d_{ia}^2/\Delta_{ia}^{2k+1}$. In adiabatic density-functional response with a purely local or semilocal functional of the density, the coupling acts through $c+c^*$ alone. It enters $A$ and $B$ equally, so $K=\Delta$. Every odd step is then a division by orbital gaps, and $S(-4)$ needs one iterative solve.

## Why order $n$ determines order $2n+1$

Consider the functional

$$
\mathcal F[u,v]=2d\cdot u-u\cdot Mu-v\cdot Kv+2\omega u\cdot v .
$$

Its derivatives with respect to $u$ and $v$ vanish when (1) holds. Its value there is $2d\cdot u-u\cdot(Mu-\omega v)-v\cdot(Kv-\omega u)=d\cdot u=\alpha/4$. For trial vectors with errors $\delta u,\delta v$ the linear terms cancel:

$$
\mathcal F=\frac{\alpha}{4}-Q,\qquad
Q=\delta u\cdot M\delta u+\delta v\cdot K\delta v-2\omega\,\delta u\cdot\delta v . \tag{5}
$$

For fixed $\delta u$, the smallest $Q$ occurs at $\delta v=\omega K^{-1}\delta u$ and equals $\delta u\cdot(M-\omega^2K^{-1})\delta u$. With $\delta u=K^{1/2}p$ this becomes $p\cdot(K^{1/2}MK^{1/2}-\omega^2)p$. It is positive for nonzero $p$ if $|\omega|$ lies below the lowest singlet excitation, active or not. The stationary point is then a maximum.

Insert the expansions of $u$ and $v$ truncated after order $n$. The first missing term is $\omega^{n+1}w_{n+1}$, so

$$
Q=\omega^{2n+2}\,w_{n+1}\cdot L_{n+1}w_{n+1}+O(\omega^{2n+4})
=\tfrac14S(-2n-4)\,\omega^{2n+2}+O(\omega^{2n+4}).
$$

The cross term in (5) starts at $\omega\cdot\omega^{n+1}\omega^{n+2}=\omega^{2n+4}$ and does not alter the leading coefficient. Vectors through order $n$ therefore determine $\alpha$ through order $2n+1$. For the real dipole operator used here $\alpha$ is even in $\omega$, so the coefficient of order $2n+1$ is zero, and the last nontrivial gain is at order $2n$.

With these trial vectors $\mathcal F$ is a polynomial of degree at most $2n$. Since it agrees with $\alpha/4$ through order $2n+1$,

$$
4\mathcal F=P_n(\omega)\equiv\sum_{k=0}^{n}S(-2k-2)\,\omega^{2k}.
$$

The functional explains the saving, but (4) supplies the numbers without evaluating it.

## Algorithm

1. Set $b=d$ and $j=0$.
2. Solve $L_jw_j=b$ with $M$ for even $j$ and $K$ for odd $j$.
3. Compute $4d\cdot w_0$ if $j=0$, otherwise $4w_j\cdot w_{j-1}$. This is $S(-2j-2)$.
4. Stop if $j=n$. Otherwise set $b=w_j$, increase $j$ by one and return to step 2.

Two successive vectors suffice, besides the solver's workspace. Since both matrices are symmetric and positive definite, conjugate gradients can be used. For $Lx=b$, start with $x=0$, $r=b$, $z=\Delta^{-1}r$ and $p=z$. Each iteration calculates

$$
a=\frac{r\cdot z}{p\cdot Lp},\quad x\leftarrow x+ap,\quad r'=r-aLp,\quad
z'=\Delta^{-1}r',\quad p\leftarrow z'+\frac{r'\cdot z'}{r\cdot z}\,p ,
$$

and then replaces $r,z$ by $r',z'$. The step $a$ minimizes $\frac12x\cdot Lx-b\cdot x$ along $p$, and the last update makes the new direction conjugate to the old one. The iteration stops when $\|r\|/\|b\|$ is below a chosen tolerance. The matrices $M$ and $K$ enter only through their products with a vector.

## Errors of inexact solves

Let the computed vectors be $t_j=w_j+e_j$, with residuals $r_j=t_{j-1}-L_jt_j$ and $t_{-1}=d$. Subtracting (2) gives $L_je_j=e_{j-1}-r_j$, with $e_{-1}=0$. Hence

$$
\|e_j\|\le\frac{\|e_{j-1}\|+\|r_j\|}{\lambda_{\min}(L_j)} .
$$

An early error is passed on. Each solve divides its component along an eigenvector of $L_j$ by the eigenvalue, so components with small eigenvalues gain weight. For $S(-4)$ the short formula gives

$$
4t_0\cdot t_1-S(-4)=4(e_0\cdot w_1+w_0\cdot e_1+e_0\cdot e_1),
$$

which is first order in the errors. Conjugate gradients started from zero give $t_1\cdot r_1=0$. Writing $t_1=K^{-1}t_0+\eta$, so that $K\eta=-r_1$, this yields $t_0\cdot t_1=t_0\cdot K^{-1}t_0-\eta\cdot K\eta$. The second solve's own error $\eta$ then enters only quadratically, but the linear term $8e_0\cdot w_1$ from the first solve remains in $4t_0\cdot t_1$. The saving in solves does not bring quadratic insensitivity to solver errors. That property belongs to the $\omega^2$ coefficient of $4\mathcal F$ when $t_2$ is also included:

$$
C=4\left[2t_0\cdot t_1-t_1\cdot Kt_1+2t_2\cdot(d-Mt_0)\right]. \tag{6}
$$

To see the cancellation, use $Kw_1=w_0$, $Mw_2=w_1$ and $d-Mt_0=-Me_0$. The three terms in the bracket become

$$
\begin{aligned}
2t_0\cdot t_1&=2w_0\cdot w_1+2w_0\cdot e_1+2e_0\cdot w_1+2e_0\cdot e_1,\\
-t_1\cdot Kt_1&=-w_0\cdot w_1-2w_0\cdot e_1-e_1\cdot Ke_1,\\
2t_2\cdot(d-Mt_0)&=-2w_1\cdot e_0-2e_2\cdot Me_0 .
\end{aligned}
$$

All linear terms cancel in the sum:

$$
C-S(-4)=4(2e_0\cdot e_1-e_1\cdot Ke_1-2e_2\cdot Me_0).
$$

The price is a third solve. One may use it to correct $S(-4)$ or, with tight residuals, to obtain $S(-6)$.

## Bounds from the moments

Subtracting the first $n+1$ terms of each geometric series leaves

$$
\alpha(\omega)-P_n(\omega)=\sum_m\frac{f_m}{\omega_m^{2n+2}}\,\frac{\omega^{2n+2}}{\omega_m^2-\omega^2}.
$$

For $|\omega|<\omega_1$ all terms are nonnegative, and the last denominator is smallest for $\omega_1$. Therefore

$$
P_n(\omega)\le\alpha(\omega)\le P_n(\omega)+\frac{S(-2n-2)\,\omega^{2n+2}}{\omega_1^2-\omega^2}. \tag{7}
$$

The moments also bound $\omega_1$. Since $S(-2k)=\sum_m(f_m/\omega_m^{2k+2})\omega_m^2\ge\omega_1^2S(-2k-2)$,

$$
\omega_1\le\sqrt{S(-2k)/S(-2k-2)} .
$$

The Cauchy–Schwarz inequality $S(-2k-2)^2\le S(-2k)S(-2k-4)$ shows that this bound cannot rise with $k$. It must not replace $\omega_1$ in (7), because too large a value could make the upper limit too low. A safe replacement follows from

$$
p\cdot K^{1/2}MK^{1/2}p\ge\lambda_{\min}(M)\,p\cdot Kp\ge\lambda_{\min}(M)\lambda_{\min}(K)\,p\cdot p ,
$$

so $\omega_1\ge\sqrt{\lambda_{\min}(M)\lambda_{\min}(K)}$. This value may be used in (7) when it exceeds $|\omega|$.

## A bent HfO₂ molecule

The example is an isolated HfO₂ molecule with chosen Hf–O distances of 1.80 Å and an angle of 110°. The geometry is not optimized. Restricted Hartree–Fock response is used with the def2-SVP basis and its effective core potential on Hf. The dipole component lies along the O–O direction, and the vectors have 644 elements. This basis has no diffuse functions, to which polarizabilities are sensitive, and convergence with the basis was not tested. The digits below describe this model and are not basis-limit values for HfO₂.

The first three moments are

| Moment | Value | Atomic units |
|---|---:|---:|
| $S(-2)$ | 6.356 Å³ | 42.89 |
| $S(-4)$ | 0.06894 Å³ eV⁻² | 344.5 |
| $S(-6)$ | 0.002085 Å³ eV⁻⁴ | 7714 |

Nine solves give moments through $S(-18)$. In a test against the spectral sum of the full $A,B$ problem, the largest relative difference is $6.6\times10^{-14}$. The static moment was also tested against self-consistent dipoles in finite fields, which gave 6.3563 Å³. The relative difference is about $6\times10^{-5}$. A finite-field derivative retains higher-order field terms and convergence errors, which were not separated here.

Through $S(-10)$, formula (4) needs five solves and (3) needs nine. With conjugate gradients stopped at $\|r\|/\|b\|<10^{-11}$, each solve takes 22 products with $M$ or 18 with $K$. The costs are $3\times22+2\times18=102$ and $5\times22+4\times18=182$ products, a saving of 44%.

The upper bounds on $\omega_1$ begin at 9.60 eV and fall through 5.75 and 4.35 eV to 3.644 eV. The lowest eigenvalues of $M$ and $K$ give the lower bound $\sqrt{3.6548\times3.5839}=3.619$ eV. The model's lowest active excitation, 3.631 eV, lies between them. The first ratio is poor because this state contributes little to $S(-2)$. Since $f_1/\omega_1^{18}\le S(-18)$, its contribution obeys

$$
\frac{f_1}{\omega_1^2}\le S(-18)\,\omega_1^{16}
=2.132\times10^{-10}\times3.631^{16}\approx0.19\ \text{Å}^3 ,
$$

or at most about 3% of $S(-2)$. Higher moments weight it more strongly.

At 2 eV, two correction terms give

$$
P_2=6.3560+4(0.068942)+16(0.0020850)=6.6651\ \text{Å}^3 .
$$

The remainder bound is $64(0.0020850)/(3.6313^2-4)=0.0145$ Å³, so $\alpha$ lies between 6.6651 and 6.6796 Å³. With $n=4$ the interval narrows to 6.6740–6.6748 Å³. A direct frequency-dependent solve gives 6.6747 Å³. These digits measure truncation within the model, not physical accuracy.

Comparing the errors at 1.0 and 0.5 eV gives observed orders 2.03, 4.06 and 6.07 for $n=0,1,2$, against the predicted 2, 4 and 6. The small excess comes from later positive terms, whose share of the remainder grows with frequency. With the same vectors through $n=2$, the plain product $4d\cdot u$ contains only $P_1$ and has observed order 4.06.

For the solver-error test, each vector was moved by 1% of the way toward $\Delta^{-1}w_{j-1}$, its uncoupled approximation. The relative error of $S(-4)$ was $-7.4\times10^{-3}$ from the short formula and $-5.8\times10^{-5}$ from (6). Halving the damage reduced these errors by factors of 2.00 and 4.00, as first- and second-order errors should behave.

## Where the method stops

The Cauchy series diverges for $|\omega|>\omega_1$, however accurately its coefficients are known. Near $\omega_1$ it converges slowly, and a direct solve of (1) is preferable. If $M$ or $K$ has a negative eigenvalue, the reference is unstable, and neither conjugate gradients nor the bounds are justified. Complex orbitals, as in a magnetic field, generally prevent the separation into two real symmetric matrices used here.

For HfO₂, the small basis, the electron correlation missing from Hartree–Fock response, and the neglect of vibrations and spin–orbit coupling limit the physical accuracy. Tighter solves or more moments do not remove these errors. The remaining moments and bounds are listed in the numerical output.

## Computed values

```
Hf-O distance: 1.80 angstrom; O-Hf-O angle: 110 degrees
basis functions: 60; explicit electrons: 28
occupied, virtual orbitals: 14, 46; vector length: 644
lowest eigenvalue of A+B: 3.6548 eV
lowest eigenvalue of A-B: 3.5839 eV
S(-2): 6.3559615e+00 angstrom^3 eV^(0)
S(-4): 6.8942309e-02 angstrom^3 eV^(-2)
S(-6): 2.0849915e-03 angstrom^3 eV^(-4)
S(-8): 1.1011556e-04 angstrom^3 eV^(-6)
S(-10): 7.2197512e-06 angstrom^3 eV^(-8)
S(-12): 5.1398210e-07 angstrom^3 eV^(-10)
S(-14): 3.7857713e-08 angstrom^3 eV^(-12)
S(-16): 2.8309207e-09 angstrom^3 eV^(-14)
S(-18): 2.1319614e-10 angstrom^3 eV^(-16)
S(-2) converted: 42.89215 atomic units
S(-4) converted: 344.49566 atomic units
S(-6) converted: 7714.42492 atomic units
finite-field S(-2): 6.356327 angstrom^3
largest relative difference, recursion/spectrum: 6.6e-14
largest relative difference, short/long formula: 1.4e-13
solves through S(-10), short/long: 5/9
matrix-vector products, short/long: 102/182
products in successive solves: 22 18 22 18 22 18 22 18 22
lowest singlet excitation: 3.63126 eV
lowest dipole-active excitation: 3.63126 eV
upper bound sqrt[S(-2)/S(-4)]: 9.60169 eV
upper bound sqrt[S(-4)/S(-6)]: 5.75030 eV
upper bound sqrt[S(-6)/S(-8)]: 4.35139 eV
upper bound sqrt[S(-8)/S(-10)]: 3.90538 eV
upper bound sqrt[S(-10)/S(-12)]: 3.74789 eV
upper bound sqrt[S(-12)/S(-14)]: 3.68465 eV
upper bound sqrt[S(-14)/S(-16)]: 3.65690 eV
upper bound sqrt[S(-16)/S(-18)]: 3.64396 eV
frequency for bounds: 2.00 eV
direct alpha at this frequency: 6.6747341 angstrom^3
order n=0, lower/upper alpha: 6.3559615 / 9.1236171 angstrom^3
order n=1, lower/upper alpha: 6.6317308 / 6.7518124 angstrom^3
order n=2, lower/upper alpha: 6.6650906 / 6.6796169 angstrom^3
order n=3, lower/upper alpha: 6.6721380 / 6.6752068 angstrom^3
order n=4, lower/upper alpha: 6.6739863 / 6.6747911 angstrom^3
frequencies for error orders: 1.0 0.5 eV
observed functional error order, n=0: 2.034
observed functional error order, n=1: 4.060
observed functional error order, n=2: 6.075
observed plain-product error order, n=2: 4.060
damage 0.010, relative S(-4) error short/corrected: -7.424e-03 / -5.803e-05
damage 0.005, relative S(-4) error short/corrected: -3.715e-03 / -1.451e-05
error ratio on halving damage, short/corrected: 1.998 / 4.000
```
